**Surface charge balance and electron accumulation in an In2O3-like semiconductor**

The program examines the rule that intrinsic surface states cause electron accumulation when their neutrality level $E_N$ lies above the bulk Fermi level $\mu$, and depletion when it lies below. The rule is exact only with local statistics. In the Schrödinger–Poisson calculation with a hard wall, the crossover doping for $E_N=0.4$ eV falls from $1.03\times10^{20}$ to $5.3\times10^{19}$ cm$^{-3}$, so between these densities the surface is depleted although $E_N$ still lies above $\mu$. Here $v_s$ is the downward band bending at the surface, $D$ the surface-state density, and $N_{ss}$ the net positive surface charge number per area. Finite-difference Poisson solutions are asserted to agree with the first-integral formula in three cases, and ten surfaces with random donor and acceptor bands are asserted to obey the sign rule. Further assertions cover the doping crossover in the local model and the analytic Boltzmann density beside a hard wall. For the main example the output gives $v_s=0.325$ eV and $9.2\times10^{12}$ excess electrons per cm$^2$ with local statistics, and 0.359 eV and $5.8\times10^{12}$ cm$^{-2}$ from the Schrödinger–Poisson calculation. Moving $E_N$ into the gap, or raising the doping to $5\times10^{20}$ cm$^{-3}$, reverses the sign. The printed local mean depth of 1.718 nm comes from a plain grid sum that gives the surface point full weight; it is about 2% below the 1.75 nm that follows from the bending and sheet density.

## Numerical verification

```python
"""
Result under test: intrinsic surface states cause electron accumulation
when their charge neutrality level E_N lies above the bulk Fermi level mu,
and depletion when it lies below. The surface Fermi level mu + v_s lies
between mu and E_N. Both statements are exact only with local statistics;
with a hard wall, E_N must exceed mu by a finite amount for accumulation.
Symbols: energies in eV from the local conduction band minimum (CBM);
v = downward band bending (eV), v_s = its surface value; z = depth (nm);
N_D = bulk donor density; D = surface-state density per energy and area;
N_ss = net positive surface charge number per area = excess electrons.
Internally, densities are in nm^-3 and sheet densities in nm^-2.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import expit, gamma

KB = sc.k / sc.e
HBAR2_M0 = sc.hbar**2 / sc.m_e / sc.e * 1e18      # eV nm^2
E_OVER_EPS0 = sc.e / sc.epsilon_0 * 1e9           # V nm

# Rough typical parameters for the In2O3 regime
MASS, EPS_R, GAP = 0.2, 9.0, 2.9
T_ROOM, T_HOT = 300.0, 400.0
ND_LIGHT, ND_HEAVY = 1e-3, 0.5
EN_HIGH, EN_GAP = 0.4, -0.6
D_STATES = 1.0
STATE_DEPTH = 0.3
C = E_OVER_EPS0 / EPS_R

NODES, WEIGHTS = np.polynomial.legendre.leggauss(300)


def fermi_integral(order, eta):
    """Normalised Fermi-Dirac integral by quadrature."""
    eta = np.atleast_1d(np.asarray(eta, float))
    top = np.sqrt(np.maximum(eta, 0) + 40)
    x = 0.5 * top[:, None] * (NODES + 1)
    y = 2 * x**(2 * order + 1) * expit(eta[:, None] - x * x)
    return 0.5 * top * (y @ WEIGHTS) / gamma(order + 1)


ETA = np.linspace(-100, 130, 4601)
LOG_F = CubicSpline(ETA, np.log(fermi_integral(0.5, ETA)))
DLOG_F = LOG_F.derivative()


def band_density(T):
    return 2 * (MASS * KB * T / (2 * np.pi * HBAR2_M0))**1.5


def density(level, T):
    return band_density(T) * np.exp(LOG_F(level / (KB * T)))


def density_slope(level, T):
    return density(level, T) * DLOG_F(level / (KB * T)) / (KB * T)


def bulk_level(donors, T):
    return brentq(lambda m: density(m, T) - donors, -1.0, 2.0)


# Finite-difference Poisson solution, local Fermi statistics
H_CL, N_CL = 0.05, 1600
Z_CL = H_CL * np.arange(N_CL + 1)


def local_profile(v_s, mu, T):
    """Return v(z) and the surface charge required by Gauss's law."""
    donors = density(mu, T)
    v = np.zeros(N_CL + 1)
    v[0] = v_s
    bands = np.full((3, N_CL - 1), 1 / H_CL**2)
    for _ in range(400):
        inner = v[1:-1]
        res = (v[2:] - 2 * inner + v[:-2]) / H_CL**2
        res -= C * (density(mu + inner, T) - donors)
        bands[1] = -2 / H_CL**2 - C * density_slope(mu + inner, T)
        step = solve_banded((1, 1), bands, -res)
        v[1:-1] += step
        if np.max(np.abs(step)) < 1e-10:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    sheet = (v[0] - v[1]) / (H_CL * C)
    sheet += 0.5 * H_CL * (density(mu + v_s, T) - donors)
    return v, float(sheet)


def solve_surface(charge, mu, T):
    """Balance an arbitrary surface charge law with the Poisson solution."""
    v_s = brentq(lambda v: charge(mu + v) - local_profile(v, mu, T)[1],
                 -2.5, 2.0)
    return (v_s,) + local_profile(v_s, mu, T)


def constant_states(neutral, states):
    return lambda level: states * (neutral - level)


# Derived first integral of Poisson's equation
def excess_formula(v_s, mu, T):
    nc, kt = band_density(T), KB * T
    p = nc * kt * fermi_integral(1.5, np.array([mu + v_s, mu]) / kt)
    donors = nc * fermi_integral(0.5, mu / kt)[0]
    work = p[0] - p[1] - donors * v_s
    return np.sign(v_s) * np.sqrt(max(2 * work / C, 0.0))


def bending_formula(neutral, states, mu, T):
    return brentq(lambda v: states * (neutral - mu - v)
                  - excess_formula(v, mu, T), -2.5, 2.0)


# Schroedinger-Poisson film: hard walls, two equal surfaces, half stored
H_Q, N_Q = 0.1, 300
Z_Q = H_Q * np.arange(N_Q + 1)


def quantum_density(v, mu, T):
    hop = HBAR2_M0 / (2 * MASS * H_Q**2)
    kt = KB * T
    sheet_dos = MASS / (np.pi * HBAR2_M0)
    n, slope, lowest = np.zeros(N_Q), np.zeros(N_Q), np.inf
    for parity in (1, -1):
        diag = 2 * hop - v
        diag[-1] -= parity * hop
        e, psi = eigh_tridiagonal(diag, np.full(N_Q - 1, -hop), select='v',
                                  select_range=(-5.0, mu + 25 * kt))
        weight = psi**2 / (2 * H_Q)
        n += weight @ (sheet_dos * kt * np.logaddexp(0, (mu - e) / kt))
        slope += weight @ (sheet_dos * expit((mu - e) / kt))
        lowest = min(lowest, e[0])
    return n, slope, lowest


def quantum_surface(neutral, states, mu, T):
    donors = density(mu, T)
    v = np.zeros(N_Q + 1)
    for _ in range(150):
        n, slope, lowest = quantum_density(v[1:], mu, T)
        res = np.empty(N_Q + 1)
        res[0] = (v[1] - v[0]) / H_Q + C * H_Q * donors / 2
        res[0] += C * states * (neutral - mu - v[0])
        res[1:-1] = (v[2:] - 2 * v[1:-1] + v[:-2]) / H_Q
        res[-1] = (v[-2] - v[-1]) / H_Q
        res[1:] -= C * H_Q * (n - donors)
        bands = np.full((3, N_Q + 1), 1 / H_Q)
        bands[1] = -2 / H_Q
        bands[1, 0] = -1 / H_Q - C * states
        bands[1, -1] = -1 / H_Q
        bands[1, 1:] -= C * H_Q * slope
        step = solve_banded((1, 1), bands, -res)
        v += np.clip(0.7 * step, -0.1, 0.1)
        if np.max(np.abs(step)) < 1e-6:
            break
    else:
        raise RuntimeError("quantum iteration did not converge")
    n, _, lowest = quantum_density(v[1:], mu, T)
    return v, n, lowest


# Main case and two counterfactual cases
mu_light = bulk_level(ND_LIGHT, T_ROOM)
mu_heavy = bulk_level(ND_HEAVY, T_ROOM)
cases = {}
for name, neutral, mu in (("high", EN_HIGH, mu_light),
                          ("gap", EN_GAP, mu_light),
                          ("heavy", EN_HIGH, mu_heavy)):
    result = solve_surface(constant_states(neutral, D_STATES), mu, T_ROOM)
    predicted = bending_formula(neutral, D_STATES, mu, T_ROOM)
    assert abs(result[0] / predicted - 1) < 2e-3
    assert abs(result[2] / excess_formula(result[0], mu, T_ROOM) - 1) < 3e-3
    assert 0 < result[0] / (neutral - mu) < 1
    cases[name] = result
v_s, profile, sheet = cases["high"]
assert v_s > 0 and cases["gap"][0] < 0 and cases["heavy"][0] < 0
n_surface = density(mu_light + v_s, T_ROOM)
n_gap = density(mu_light + cases["gap"][0], T_ROOM)
assert n_surface > 10 * ND_LIGHT and n_gap < 0.1 * ND_LIGHT

# Direct count of charged surface states
kt = KB * T_ROOM
mu_s = mu_light + v_s
ionised = D_STATES * quad(lambda e: expit((e - mu_s) / kt),
                          EN_HIGH - 3, EN_HIGH, points=[mu_s])[0]
filled = D_STATES * quad(lambda e: expit((mu_s - e) / kt),
                         EN_HIGH, EN_HIGH + 3, points=[EN_HIGH + 0.2])[0]
assert abs(ionised - filled - D_STATES * (EN_HIGH - mu_s)) < 1e-6
assert abs((ionised - filled) / sheet - 1) < 1e-3

# Sign rule for irregular, overlapping donor and acceptor bands
rng = np.random.default_rng(7)
energy = np.linspace(-4, 4, 1601)
de = energy[1] - energy[0]
count_acc = count_dep = 0
for _ in range(10):
    centre = rng.uniform(-0.8, 0.8, 2)
    width = rng.uniform(0.15, 0.3, 2)
    total = rng.uniform(0.1, 1.0, 2)
    bands_ss = [total[i] * np.exp(-0.5 * ((energy - centre[i]) / width[i])**2)
                / (width[i] * np.sqrt(2 * np.pi)) for i in range(2)]

    def random_charge(level):
        empty = expit((energy - level) / kt)
        full = expit((level - energy) / kt)
        return de * np.sum(bands_ss[0] * empty - bands_ss[1] * full)

    neutral = brentq(random_charge, -3.9, 3.9)
    bend = solve_surface(random_charge, mu_light, T_ROOM)[0]
    assert 0 < bend / (neutral - mu_light) < 1
    count_acc += bend > 0
    count_dep += bend < 0
assert count_acc > 0 and count_dep > 0

# Doping crossover, checked from both sides
n_cross = float(density(EN_HIGH, T_ROOM))
for factor, sign in ((0.8, 1), (1.25, -1)):
    level = bulk_level(factor * n_cross, T_ROOM)
    trial = solve_surface(constant_states(EN_HIGH, D_STATES), level, T_ROOM)
    assert sign * trial[0] > 0 and sign * trial[2] > 0

# Dependence on surface-state density
scan = []
for states in (0.01, 0.1, 1.0, 10.0):
    bend = solve_surface(constant_states(EN_HIGH, states),
                         mu_light, T_ROOM)[0]
    scan.append((states, bend, states * (EN_HIGH - mu_light - bend)))
assert np.all(np.diff([row[1] for row in scan]) > 0)

# Quantum density beside a hard wall: analytic Boltzmann check
flat_mu = -0.3
flat_n = quantum_density(np.zeros(N_Q), flat_mu, T_ROOM)[0]
wall = 1 - np.exp(-2 * MASS * kt * Z_Q[1:]**2 / HBAR2_M0)
ratio = flat_n / (band_density(T_ROOM) * np.exp(flat_mu / kt))
assert np.max(np.abs(ratio - wall)) < 5e-3

vq, nq, lowest = quantum_surface(EN_HIGH, D_STATES, mu_light, T_ROOM)
sheet_q = D_STATES * (EN_HIGH - mu_light - vq[0])
vh, nh, _ = quantum_surface(EN_HIGH, D_STATES, mu_heavy, T_ROOM)
sheet_h = D_STATES * (EN_HIGH - mu_heavy - vh[0])
assert sheet_q > 0 and sheet_h < 0
assert abs(vq[-1]) < 0.01 and abs(vh[-1]) < 0.01


def neutral_mismatch(mu):
    v = quantum_surface(EN_HIGH, 0.0, mu, T_ROOM)[0]
    return EN_HIGH - mu - v[0]


mu_cross_q = brentq(neutral_mismatch, 0.1, 0.45, xtol=1e-4)
n_cross_q = float(density(mu_cross_q, T_ROOM))

# Sizes of other neglected effects
excess = density(mu_light + profile, T_ROOM) - ND_LIGHT
centroid = np.sum(Z_CL * excess) / np.sum(excess)
excess_q = nq - ND_LIGHT
centroid_q = np.sum(Z_Q[1:] * excess_q) / np.sum(excess_q)
peak = int(np.argmax(nq))
k_fermi = (3 * np.pi**2 * nq[peak])**(1 / 3)
exchange = E_OVER_EPS0 / (4 * np.pi * EPS_R) * k_fermi / np.pi
alpha = (1 - MASS)**2 / GAP
nonparabolic = (1 + alpha * EN_HIGH)**1.5
mu_hot = bulk_level(ND_LIGHT, T_HOT)
hot = solve_surface(constant_states(EN_HIGH, D_STATES), mu_hot, T_HOT)
field = C * sheet
assert v_s < GAP and vq[0] < GAP


def show(label, value, unit, form=".3f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Effective mass / electron mass", MASS, "")
show("Relative permittivity", EPS_R, "", ".1f")
show("Band gap", GAP, "eV", ".1f")
show("Temperature", T_ROOM, "K", ".0f")
show("Bulk donor density", ND_LIGHT * 1e21, "cm^-3", ".2e")
show("Surface-state density D", D_STATES * 1e14, "eV^-1 cm^-2", ".2e")
show("E_N above CBM", EN_HIGH, "eV")
show("Bulk Fermi level from CBM", mu_light, "eV", ".4f")
print("Local Fermi statistics, E_N above CBM:")
show("  Downward bending v_s", v_s, "eV", ".4f")
show("  Surface Fermi level from surface CBM", mu_s, "eV", ".4f")
show("  Excess electron sheet density", sheet * 1e14, "cm^-2", ".3e")
show("  Flat-band N_ss before transfer",
     D_STATES * (EN_HIGH - mu_light) * 1e14, "cm^-2", ".3e")
show("  Ionised donor-type states", ionised * 1e14, "cm^-2", ".3e")
show("  Filled acceptor-type states", filled * 1e14, "cm^-2", ".3e")
show("  Surface electron density", n_surface * 1e21, "cm^-3", ".3e")
show("  Surface field", field * 10, "MV/cm")
show("  Mean depth of excess electrons", centroid, "nm")
print("Only E_N changed, now in the gap:")
show("  E_N from CBM", EN_GAP, "eV")
show("  Bending v_s", cases["gap"][0], "eV", ".4f")
show("  Excess electron sheet density", cases["gap"][2] * 1e14,
     "cm^-2", ".3e")
show("  Equivalent depletion width", -cases["gap"][2] / ND_LIGHT, "nm", ".2f")
print("Only doping changed, E_N above CBM:")
show("  Donor density", ND_HEAVY * 1e21, "cm^-3", ".2e")
show("  Bulk Fermi level from CBM", mu_heavy, "eV")
show("  Bending v_s", cases["heavy"][0], "eV")
show("  Excess electron sheet density", cases["heavy"][2] * 1e14,
     "cm^-2", ".3e")
show("Crossover density, local statistics", n_cross * 1e21, "cm^-3", ".3e")
for states, bend, amount in scan:
    print(f"D = {states * 1e14:.0e} eV^-1 cm^-2: v_s = {bend:.4f} eV, "
          f"excess = {amount * 1e14:.3e} cm^-2")
print(f"Random surfaces: {count_acc} accumulated, {count_dep} depleted")
print("Schroedinger-Poisson with hard wall:")
show("  Bending v_s", vq[0], "eV", ".4f")
show("  Excess electron sheet density", sheet_q * 1e14, "cm^-2", ".3e")
show("  Lowest subband from Fermi level", lowest - mu_light, "eV", ".4f")
show("  Peak electron density", nq[peak] * 1e21, "cm^-3", ".3e")
show("  Depth of density peak", Z_Q[peak + 1], "nm", ".2f")
show("  Mean depth of excess electrons", centroid_q, "nm")
show("  Heavy doping: bending v_s", vh[0], "eV")
show("  Heavy doping: excess electrons", sheet_h * 1e14, "cm^-2", ".3e")
show("  Crossover density", n_cross_q * 1e21, "cm^-3", ".3e")
print("Other neglected effects:")
show("  Two-band density factor at E_N", nonparabolic, "")
show("  Exchange lowering at quantum peak, uniform gas", exchange, "eV")
show("  Bending at 400 K", hot[0], "eV", ".4f")
show("  Excess electrons at 400 K", hot[2] * 1e14, "cm^-2", ".3e")
show("  Assumed surface-state depth", STATE_DEPTH, "nm", ".1f")
show("  Potential drop over that depth, unscreened", field * STATE_DEPTH, "eV")
show("  Quantum bending / band gap", vq[0] / GAP, "")
print("success")
```

Printed output:

```
Effective mass / electron mass: 0.200
Relative permittivity: 9.0
Band gap: 2.9 eV
Temperature: 300 K
Bulk donor density: 1.00e+18 cm^-3
Surface-state density D: 1.00e+14 eV^-1 cm^-2
E_N above CBM: 0.400 eV
Bulk Fermi level from CBM: -0.0169 eV
Local Fermi statistics, E_N above CBM:
  Downward bending v_s: 0.3246 eV
  Surface Fermi level from surface CBM: 0.3077 eV
  Excess electron sheet density: 9.226e+12 cm^-2
  Flat-band N_ss before transfer: 4.169e+13 cm^-2
  Ionised donor-type states: 9.298e+12 cm^-2
  Filled acceptor-type states: 7.186e+10 cm^-2
  Surface electron density: 6.995e+19 cm^-3
  Surface field: 1.855 MV/cm
  Mean depth of excess electrons: 1.718 nm
Only E_N changed, now in the gap:
  E_N from CBM: -0.600 eV
  Bending v_s: -0.5601 eV
  Excess electron sheet density: -2.301e+12 cm^-2
  Equivalent depletion width: 23.01 nm
Only doping changed, E_N above CBM:
  Donor density: 5.00e+20 cm^-3
  Bulk Fermi level from CBM: 1.148 eV
  Bending v_s: -0.483 eV
  Excess electron sheet density: -2.649e+13 cm^-2
Crossover density, local statistics: 1.033e+20 cm^-3
D = 1e+12 eV^-1 cm^-2: v_s = 0.0266 eV, excess = 3.902e+11 cm^-2
D = 1e+13 eV^-1 cm^-2: v_s = 0.1330 eV, excess = 2.839e+12 cm^-2
D = 1e+14 eV^-1 cm^-2: v_s = 0.3246 eV, excess = 9.226e+12 cm^-2
D = 1e+15 eV^-1 cm^-2: v_s = 0.4046 eV, excess = 1.230e+13 cm^-2
Random surfaces: 5 accumulated, 5 depleted
Schroedinger-Poisson with hard wall:
  Bending v_s: 0.3588 eV
  Excess electron sheet density: 5.802e+12 cm^-2
  Lowest subband from Fermi level: -0.0643 eV
  Peak electron density: 2.024e+19 cm^-3
  Depth of density peak: 1.80 nm
  Mean depth of excess electrons: 3.073 nm
  Heavy doping: bending v_s: -0.399 eV
  Heavy doping: excess electrons: -3.490e+13 cm^-2
  Crossover density: 5.306e+19 cm^-3
Other neglected effects:
  Two-band density factor at E_N: 1.135
  Exchange lowering at quantum peak, uniform gas: 0.043 eV
  Bending at 400 K: 0.3460 eV
  Excess electrons at 400 K: 9.327e+12 cm^-2
  Assumed surface-state depth: 0.3 nm
  Potential drop over that depth, unscreened: 0.056 eV
  Quantum bending / band gap: 0.124
success
```
